# Ring donation and the retained lone pair in cyclopentadienylindium: a program that tests the result

```python
"""Frontier interactions of half-sandwich cyclopentadienylindium, CpIn.

Result under test: the ring pi pairs a1 + e1 match In 5pz + (5px, 5py), while
5s survives as a lone pair whose sp hybrid points away from the ring.
For an a1 root E the metal hybrid angle is theta + arctan(t), with
    t = (b_plus/b_minus) (e_minus - E)/(e_plus - E),
where e_minus, e_plus and theta diagonalize the Fock matrix in {5s, 5pz} and
b = F(metal, ring) - E S(metal, ring).
Ring plane: z = 0; indium: z = height. Positive angle: away from the ring.
Lengths in angstrom; internal energies in hartree; printed energies in eV.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
CC, CH, TEMPERATURE = 1.42, 1.08, 500.0
RADIUS = CC / (2 * np.sin(np.pi / 5))
PHI = 2 * np.pi * np.arange(5) / 5


def circle(symbol, radius):
    return [(symbol, (radius * np.cos(p), radius * np.sin(p), 0.0)) for p in PHI]


RING = circle("C", RADIUS) + circle("H", RADIUS + CH)


def molecule(atoms, charge=0, carbon_basis="6-31g"):
    table = {"C": carbon_basis, "H": "6-31g", "In": "def2-svp"}
    present = {a[0] for a in atoms}
    ecp = {"In": "def2-svp"} if "In" in present else {}
    return gto.M(atom=atoms, charge=charge, basis={k: table[k] for k in present},
                 ecp=ecp, verbose=0)


def hartree_fock(mol, guess=None, penalty=None, eri=None):
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-9, 100
    if penalty is not None:
        core = mf.get_hcore() + penalty
        mf.get_hcore = lambda *args: core
    if eri is not None:
        mf._eri = eri
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


# Hueckel ring: diagonalization against the cyclic formula
adjacency = np.roll(np.eye(5), 1, axis=0) + np.roll(np.eye(5), -1, axis=0)
hueckel = np.linalg.eigvalsh(adjacency)[::-1]
assert np.allclose(hueckel, np.sort(2 * np.cos(PHI))[::-1])

# Direction theorem without direct s-p coupling or overlap
rng = np.random.default_rng(4)
for _ in range(2000):
    e_s = rng.uniform(-3, 0)
    e_p = e_s + rng.uniform(0.2, 4)
    e_a = rng.uniform(-5, 4)
    b_s, b_p = -rng.uniform(0.1, 2), rng.uniform(0.1, 2)
    vec = np.linalg.eigh([[e_a, b_s, b_p], [b_s, e_s, 0], [b_p, 0, e_p]])[1]
    assert np.all(np.sign(vec[1] * vec[2]) == [-1, 1, -1])

# Free fragments
ring_mol = molecule(RING, -1)
ring_hf = hartree_fock(ring_mol)
ion_mol = molecule([("In", (0, 0, 0))], 1)
ion_hf = hartree_fock(ion_mol)
n_ring, n_ion = ring_mol.nao, ion_mol.nao
ion_s, ion_f = ion_hf.get_ovlp(), ion_hf.get_fock()
labels = ion_mol.ao_labels(fmt=None)


def channel(letter, axis):
    return [i for i, q in enumerate(labels) if q[2][-1] == letter and q[3] == axis]


idx_s = channel("s", "")
idx_p = {axis: channel("p", axis) for axis in "xyz"}
s_levels, s_radial = eigh(ion_f[np.ix_(idx_s, idx_s)], ion_s[np.ix_(idx_s, idx_s)])
iz = idx_p["z"]
p_levels, p_radial = eigh(ion_f[np.ix_(iz, iz)], ion_s[np.ix_(iz, iz)])
# Small-core potential: the first s and p solutions are 4s, 4p; the second 5s, 5p
valence = np.zeros((n_ion, 4))
valence[idx_s, 0] = s_radial[:, 1]
for col, axis in enumerate("xyz", start=1):
    valence[idx_p[axis], col] = p_radial[:, 1]
assert s_levels[1] < p_levels[1]

# Ring pi donors of the free anion
ring_s = ring_hf.get_ovlp()
pz_ring = [i for i, q in enumerate(ring_mol.ao_labels(fmt=None))
           if q[2][-1] == "p" and q[3] == "z"]
occ_ring = ring_hf.mo_coeff[:, ring_hf.mo_occ > 0]
pi_weight = np.sum(occ_ring[pz_ring] * (ring_s @ occ_ring)[pz_ring], axis=0)
pi = occ_ring[:, pi_weight > 0.9]
assert pi.shape[1] == 3
donor_a = pi[:, 0] * np.sign(pi[pz_ring, 0].sum())
x_ring = ring_mol.intor("int1e_r")[0]
mix = donor_a @ x_ring @ pi[:, 1:]
donor_x = pi[:, 1:] @ (mix / np.linalg.norm(mix))

# Phases: 5s overlaps positively with a; positive 5pz lobe points away
probe = molecule([("In", (0, 0, 2.4))], 1)
cross = gto.intor_cross("int1e_ovlp", ring_mol, probe)
valence[:, 0] *= np.sign(donor_a @ cross @ valence[:, 0])
z_ion = ion_mol.intor("int1e_r")[2]
valence[:, 1:] *= np.sign(valence[:, 0] @ z_ion @ valence[:, 3])
donor_x *= np.sign(donor_x @ cross @ valence[:, 1])

# Height scan, Hartree-Fock and MP2
guess = np.zeros((n_ring + n_ion,) * 2)
guess[:n_ring, :n_ring] = ring_hf.make_rdm1()
guess[n_ring:, n_ring:] = ion_hf.make_rdm1()
heights = np.array([2.15, 2.30, 2.45, 2.60, 2.75])
scan_hf, scan_mp2, dm = [], [], guess
for height in heights:
    point = hartree_fock(molecule(RING + [("In", (0, 0, height))]), dm)
    dm = point.make_rdm1()
    scan_hf.append(point.e_tot)
    scan_mp2.append(mp.MP2(point, frozen=9).run().e_tot)


def minimum(energies):
    poly = np.poly1d(np.polyfit(heights - 2.45, np.array(energies) - energies[2], 4))
    roots = poly.deriv().roots
    good = [r.real for r in roots if abs(r.imag) < 1e-9 and abs(r.real) < 0.3
            and poly.deriv(2)(r.real) > 0]
    assert len(good) == 1
    return good[0] + 2.45, poly.deriv(2)(good[0]), poly(good[0]) + energies[2]


h0, stiffness, energy_fit = minimum(scan_hf)
h_mp2 = minimum(scan_mp2)[0]
mol = molecule(RING + [("In", (0, 0, h0))])
mf = hartree_fock(mol, dm)
assert abs(mf.e_tot - energy_fit) < 3e-5  # quartic interpolation error


# Overlap geometry: direct ring sums against diatomic integrals
def minimal_carbon(atoms):
    return gto.M(atom=atoms, basis="sto-3g", verbose=0)


def diatomic(height):
    length = np.hypot(RADIUS, height)
    ion = molecule([("In", (0, 0, length))], 1)
    block = gto.intor_cross("int1e_ovlp", minimal_carbon([("C", (0, 0, 0))]), ion)
    block = block @ valence
    return length, block[4, 0], block[4, 3], block[2, 1]


def geometric_overlaps(height):
    length, ss, sig, pip = diatomic(height)
    return np.array([np.sqrt(5) * height / length * ss,
                     np.sqrt(5) * (height**2 * sig + RADIUS**2 * pip) / length**2,
                     np.sqrt(2.5) * RADIUS * height / length**2 * (pip - sig)])


for height in (2.0, h0, 3.0):
    ion = molecule([("In", (0, 0, height))], 1)
    full = gto.intor_cross("int1e_ovlp", minimal_carbon(circle("C", RADIUS)), ion)
    full = full[4::5] @ valence
    a_sum = full.sum(axis=0) / np.sqrt(5)
    e_sum = np.sqrt(0.4) * np.cos(PHI) @ full
    direct = np.array([a_sum[0], a_sum[3], e_sum[1]])
    assert np.allclose(direct, geometric_overlaps(height), atol=1e-9)
    for wave in (np.cos(2 * PHI), np.sin(2 * PHI)):
        assert np.max(np.abs(wave @ full)) < 1e-9

# Fragment-orbital blocks of the molecular Fock matrix
overlap, fock = mf.get_ovlp(), mf.get_fock()
metal = np.vstack([np.zeros((n_ring, 4)), valence])
a_full = np.concatenate([donor_a, np.zeros(n_ion)])
x_full = np.concatenate([donor_x, np.zeros(n_ion)])
assert abs(a_full @ fock @ metal[:, 1]) < 1e-4
assert abs(x_full @ fock @ metal[:, 3]) < 1e-4
basis_e = np.column_stack([x_full, metal[:, 1]])
f_e, s_e = basis_e.T @ fock @ basis_e, basis_e.T @ overlap @ basis_e
roots_e = eigh(f_e, s_e, eigvals_only=True)
shift_exact = roots_e[0] - f_e[0, 0]
shift_second = (f_e[0, 1] - f_e[0, 0] * s_e[0, 1])**2 / (f_e[0, 0] - f_e[1, 1])
assert abs(shift_second / shift_exact - 1) < 0.3  # second-order estimate

basis_a = np.column_stack([a_full, metal[:, 0], metal[:, 3]])
f_a, s_a = basis_a.T @ fock @ basis_a, basis_a.T @ overlap @ basis_a
roots_a, vec_a = eigh(f_a, s_a)
dressed, rotation = np.linalg.eigh(f_a[1:, 1:])
theta = np.arctan(rotation[1, 0] / rotation[0, 0])
axes = np.array([[np.cos(theta), -np.sin(theta)], [np.sin(theta), np.cos(theta)]])
push = []
for k, root in enumerate(roots_a):
    b_minus, b_plus = axes.T @ (f_a[1:, 0] - root * s_a[1:, 0])
    t = b_plus / b_minus * (dressed[0] - root) / (dressed[1] - root)
    push.append(np.arctan(t))
    actual = np.arctan2(vec_a[2, k], vec_a[1, k])
    assert abs(np.sin(actual - theta - push[k])) < 1e-6
assert roots_a[0] < dressed[0] < roots_a[1] < dressed[1] < roots_a[2]

# Projected density, compared with unrelaxed fragments
density = mf.make_rdm1()
projected = metal.T @ overlap @ density @ overlap @ metal
occ_ion = ion_hf.mo_coeff[:, ion_hf.mo_occ > 0]
frozen = np.zeros((n_ring + n_ion, occ_ring.shape[1] + occ_ion.shape[1]))
frozen[:n_ring, :occ_ring.shape[1]] = occ_ring
frozen[n_ring:, occ_ring.shape[1]:] = occ_ion
frozen_dm = 2 * frozen @ np.linalg.solve(frozen.T @ overlap @ frozen, frozen.T)
unrelaxed = metal.T @ overlap @ frozen_dm @ overlap @ metal
gain = np.diag(projected - unrelaxed)
lone_occ, lone_vec = np.linalg.eigh(projected[np.ix_([0, 3], [0, 3])])
lone_angle = np.arctan(lone_vec[1, 1] / lone_vec[0, 1])
lone = density @ overlap @ metal[:, [0, 3]] @ lone_vec[:, 1]
z_full = mol.intor("int1e_r")[2] * BOHR
centroid = lone @ z_full @ lone / (lone @ overlap @ lone) - h0
assert lone_occ[1] > 1.6 and lone_angle > 0
assert gain[1] > 0 and gain[3] > 0


# Energy cost of removing indium valence p functions
def removal_cost(directions):
    penalty = np.zeros_like(overlap)
    for axis in directions:
        idx = idx_p[axis]
        dual = ion_s[np.ix_(idx, idx)] @ p_radial[:, 1:]
        where = n_ring + np.array(idx)
        penalty[np.ix_(where, where)] += 1e3 * dual @ dual.T
    return (hartree_fock(mol, guess, penalty, mf._eri).e_tot - mf.e_tot) * EV


cost_xy, cost_z = removal_cost("xy"), removal_cost("z")
assert cost_xy > 0.2 and cost_z > 0.2


def frontier(calc):
    s_mat = calc.get_ovlp()
    target = np.vstack([np.zeros((s_mat.shape[0] - n_ion, 4)), valence])
    weight = (target.T @ s_mat @ calc.mo_coeff)**2
    n_occ = int(np.sum(calc.mo_occ > 0))
    lone_mo = np.argmax(weight[0, :n_occ])
    e_mo = np.argmax(weight[1, :n_occ] + weight[2, :n_occ])
    energies = calc.mo_energy[[e_mo, lone_mo, n_occ - 1, n_occ]] * EV
    return energies, weight[0, lone_mo], weight[1:3, n_occ].sum()


levels, s_weight, lumo_weight = frontier(mf)
polar = hartree_fock(molecule(RING + [("In", (0, 0, h0))], 0, "def2-svp"))
levels_polar = frontier(polar)[0]

# Classical thermal spread of the rigid ring-indium distance
masses = mol.atom_mass_list(isotope_avg=True)
reduced = masses[:10].sum() * masses[10] / masses.sum() * const.atomic_mass
k_si = stiffness * HARTREE * 1e20
spread = np.sqrt(const.k * TEMPERATURE / k_si) * 1e10
quantum = const.hbar * np.sqrt(k_si / reduced) / const.e
thermal = const.k * TEMPERATURE / const.e
geo = geometric_overlaps(h0)
geo_change = geometric_overlaps(h0 + spread)[2] / geo[2] - 1
length, d_s, d_sigma, d_pi = diatomic(h0)
deg = np.degrees

print(f"Chosen C-C, C-H lengths: {CC:.2f}, {CH:.2f} angstrom")
print(f"Ring radius R: {RADIUS:.3f} angstrom")
print("Hueckel (E-alpha)/beta:", np.round(hueckel, 3))
print(f"Height h, HF: {h0:.3f} angstrom; In-C distance L: {length:.3f} angstrom")
print(f"Height h, MP2: {h_mp2:.3f} angstrom")
print(f"Free In+ 5s, 5p levels: {s_levels[1]*EV:.2f}, {p_levels[1]*EV:.2f} eV")
print(f"Diatomic overlaps S_s, S_sigma, S_pi: {d_s:.4f}, {d_sigma:.4f}, {d_pi:.4f}")
print(f"Ring overlaps (a,s), (a,pz), (e1,px): {geo[0]:.4f}, {geo[1]:.4f}, {geo[2]:.4f}")
print("--- e1 block, molecular Fock matrix ---")
print(f"Donor, acceptor diagonals: {f_e[0,0]*EV:.2f}, {f_e[1,1]*EV:.2f} eV")
print(f"Coupling F_dp: {f_e[0,1]*EV:.3f} eV; overlap S_dp: {s_e[0,1]:.4f}")
print(f"Roots: {roots_e[0]*EV:.2f}, {roots_e[1]*EV:.2f} eV")
print(f"Donor shift exact, second order: {shift_exact*EV:.3f}, {shift_second*EV:.3f} eV")
print("--- a1 block, order a, 5s, 5pz ---")
print("Diagonals (eV):", np.round(np.diag(f_a) * EV, 2))
print(f"F(a,s), F(a,pz), F(s,pz): {f_a[0,1]*EV:.3f}, {f_a[0,2]*EV:.3f}, {f_a[1,2]*EV:.3f} eV")
print(f"S(a,s), S(a,pz): {s_a[0,1]:.4f}, {s_a[0,2]:.4f}")
print("Metal-block levels (eV):", np.round(dressed * EV, 2))
print("Three roots (eV):", np.round(roots_a * EV, 2))
print(f"Metal-block angle theta: {deg(theta):.2f} degrees")
print("Angles arctan t from coupling to a (degrees):", np.round(deg(push), 2))
print(f"Middle-root hybrid angle: {deg(theta + push[1]):.2f} degrees")
print("Middle-root coefficients a, s, pz:", np.round(vec_a[:, 1] * np.sign(vec_a[1, 1]), 3))
print("--- full Hartree-Fock density ---")
print(f"Lone-pair occupation: {lone_occ[1]:.3f} electrons")
print(f"Lone-pair hybrid angle: {deg(lone_angle):.2f} degrees")
print(f"5pz share of that hybrid: {100*np.sin(lone_angle)**2:.2f} percent")
print(f"Lone-pair centroid beyond In: {centroid:.3f} angstrom")
print("Projected populations s, px, py, pz:", np.round(np.diag(projected), 3))
print("Unrelaxed fragments s, px, py, pz:", np.round(np.diag(unrelaxed), 3))
print("Change s, px, py, pz (electrons):", np.round(gain, 3))
print(f"Interaction energy Cp- + In+: {(mf.e_tot-ring_hf.e_tot-ion_hf.e_tot)*EV:.2f} eV")
print(f"Cost of removing In p_x and p_y: {cost_xy:.3f} eV")
print(f"Cost of removing In p_z: {cost_z:.3f} eV")
print("--- frontier levels: e1 pi, lone pair, HOMO, LUMO ---")
print("6-31G carbon (eV):", np.round(levels, 2))
print("def2-SVP carbon (eV):", np.round(levels_polar, 2))
print(f"5s weight in lone-pair orbital: {s_weight:.3f}")
print(f"5px+5py weight in LUMO: {lumo_weight:.3f}")
print(f"Full minus few-orbital level, e1: {levels[0]-roots_e[0]*EV:.2f} eV")
print(f"Full minus few-orbital level, lone pair: {levels[1]-roots_a[1]*EV:.2f} eV")
print("--- motion along h ---")
print(f"Force constant: {k_si:.1f} N/m; temperature: {TEMPERATURE:.0f} K")
print(f"Vibrational quantum, kT: {quantum*1e3:.1f}, {thermal*1e3:.1f} meV")
print(f"Thermal rms change of h: {spread:.3f} angstrom")
print(f"e1 overlap change for that stretch: {100*geo_change:.2f} percent")
print("success")
```

It prints:

```
Chosen C-C, C-H lengths: 1.42, 1.08 angstrom
Ring radius R: 1.208 angstrom
Hueckel (E-alpha)/beta: [ 2.     0.618  0.618 -1.618 -1.618]
Height h, HF: 2.409 angstrom; In-C distance L: 2.695 angstrom
Height h, MP2: 2.362 angstrom
Free In+ 5s, 5p levels: -17.27, -4.98 eV
Diatomic overlaps S_s, S_sigma, S_pi: 0.1182, -0.1716, 0.0890
Ring overlaps (a,s), (a,pz), (e1,px): 0.2362, -0.2666, 0.1651
--- e1 block, molecular Fock matrix ---
Donor, acceptor diagonals: -7.97, -1.88 eV
Coupling F_dp: -3.930 eV; overlap S_dp: 0.2383
Roots: -8.51, 0.06 eV
Donor shift exact, second order: -0.545, -0.678 eV
--- a1 block, order a, 5s, 5pz ---
Diagonals (eV): [-14.4  -11.64  -9.32]
F(a,s), F(a,pz), F(s,pz): -5.811, 4.955, 2.332 eV
S(a,s), S(a,pz): 0.2525, -0.2512
Metal-block levels (eV): [-13.09  -7.88]
Three roots (eV): [-15.89  -9.47  -7.75]
Metal-block angle theta: -31.77 degrees
Angles arctan t from coupling to a (degrees): [  1.25  11.74 -77.77]
Middle-root hybrid angle: -20.02 degrees
Middle-root coefficients a, s, pz: [-0.773  0.875 -0.319]
--- full Hartree-Fock density ---
Lone-pair occupation: 1.991 electrons
Lone-pair hybrid angle: 11.39 degrees
5pz share of that hybrid: 3.90 percent
Lone-pair centroid beyond In: 0.324 angstrom
Projected populations s, px, py, pz: [1.948 0.49  0.49  0.923]
Unrelaxed fragments s, px, py, pz: [2.    0.238 0.238 0.651]
Change s, px, py, pz (electrons): [-0.052  0.252  0.252  0.272]
Interaction energy Cp- + In+: -7.19 eV
Cost of removing In p_x and p_y: 1.141 eV
Cost of removing In p_z: 0.557 eV
--- frontier levels: e1 pi, lone pair, HOMO, LUMO ---
6-31G carbon (eV): [-8.29 -8.85 -8.29  1.72]
def2-SVP carbon (eV): [-8.37 -8.87 -8.37  1.69]
5s weight in lone-pair orbital: 0.627
5px+5py weight in LUMO: 0.727
Full minus few-orbital level, e1: 0.22 eV
Full minus few-orbital level, lone pair: 0.62 eV
--- motion along h ---
Force constant: 134.6 N/m; temperature: 500 K
Vibrational quantum, kT: 29.1, 43.1 meV
Thermal rms change of h: 0.072 angstrom
e1 overlap change for that stretch: -5.45 percent
success
```
